# Harrison's Grain-Boundary Diffusion Regimes from One Implicit Solver: test program

```python
"""Grain-boundary diffusion from a constant surface source.

Result under test: one solver for a line-like grain boundary coupled to a
two-dimensional grain reproduces Harrison regimes C, B and A:
  C: boundary profile erfc(y / (2 sqrt(Db t)))
  B: grain inventory sqrt(D t) F(w), w = y (4D/t)^(1/4) / sqrt(s delta Db)
  A: section mean erfc(y / (2 sqrt(Deff t))),
     Deff = (d D + s delta Db) / (d + s delta)
Symbols: D lattice and Db boundary diffusivity, delta boundary width,
d grain width, s segregation ratio, y depth, x distance from boundary, t time.
Lengths are in nm and times in s; concentrations are relative to the surface.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import splu
from scipy.special import erfc, erfcinv

D, Db = 1.0, 1.0e6
delta, d, s = 0.5, 1000.0, 2.0
h, L = delta / 2, d / 2
P = s * delta * Db
Deff = (d * D + s * delta * Db) / (d + s * delta)
mp.mp.dps = 90


def solve(t_end, depth, nx=48, ny=168, nt=16):
    """Return depths, column capacities, and fields at t_end/4 and t_end."""
    a = 0.2 * np.sqrt(D * t_end)
    faces = a * np.expm1(np.linspace(0, 1, nx + 1) * np.log1p(L / a))
    centres = (faces[1:] + faces[:-1]) / 2
    capacity = np.concatenate(([s * h], np.diff(faces)))
    link = D / np.diff(np.concatenate(([0.0], centres)))
    diagonal = np.append(link, 0.0) + np.append(0.0, link)
    across = diags([diagonal, -link, -link], [0, 1, -1])
    dy = depth / ny
    upper = -np.ones(ny - 1)
    lower = upper.copy()
    lower[-1] = -2.0                      # sealed far end
    along = diags([2 * np.ones(ny), upper, lower], [0, 1, -1]) / dy**2
    coef = capacity * np.append(Db, np.full(nx, D))
    K = (kron(across, eye(ny)) + kron(diags(coef), along)).tocsc()
    M = kron(diags(capacity), eye(ny)).tocsc()
    source = np.zeros((nx + 1, ny))
    source[:, 0] = coef / dy**2
    source = source.ravel()
    u = np.zeros(source.size)
    gamma = 1 - 1 / np.sqrt(2)
    start, saved = 0.0, []
    for power in range(5, -1, -1):
        stop = t_end / 4.0**power
        dt = (stop - start) / nt
        lu = splu((M + gamma * dt * K).tocsc(),
                  permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.01)
        for _ in range(nt):
            r1 = lu.solve(source - K @ u)
            r2 = lu.solve(source - K @ (u + (1 - gamma) * dt * r1))
            u = u + dt * ((1 - gamma) * r1 + gamma * r2)
        saved.append(u.reshape(nx + 1, ny).copy())
        start = stop
    y = dy * np.arange(1, ny + 1)
    return y, capacity, saved[-2], saved[-1]


def transform(k, p, finite_width=False):
    """Laplace-sine transforms of boundary value and half-cell inventory."""
    q = np.sqrt(k**2 + p / D)
    grain = D * k / (p * (p + D * k**2))
    slab = Db * k / (p * (p + Db * k**2))
    G = D * q * np.tanh(q * L)
    B = s * h * (p + Db * k**2)
    if finite_width:
        g = np.sqrt(k**2 + p / Db)
        B = s * Db * g * np.tanh(g * h)
    edge = (G * grain + B * slab) / (G + B)
    inventory = s * h * edge + grain * L + (edge - grain) * np.tanh(q * L) / q
    return np.array([edge, inventory])


def invert(F, t, n=24):
    """Inverse Laplace transform on a Talbot contour."""
    r = 2 * n / (5 * t)
    total = 0.5 * np.exp(r * t) * np.real(F(complex(r)))
    for theta in np.pi * np.arange(1, n) / n:
        cot = 1 / np.tan(theta)
        p = r * theta * (cot + 1j)
        sigma = theta + (theta * cot - 1) * cot
        total = total + np.real(np.exp(p * t) * F(p) * (1 + 1j * sigma))
    return r / n * total


def exact_edge(y, t, depth):
    k = (np.arange(400) + 0.5) * np.pi / depth
    edge = invert(lambda p: transform(k, p), t)[0]
    return 1 - 2 / depth * (np.sin(np.outer(y, k)) @ (1 / k - edge))


def series(w, a, terms=300):
    """Sum of (-w)^n / (n! Gamma(a - n/4))."""
    total, factor = mp.mpf(0), mp.mpf(1)
    for n in range(terms):
        total += factor * mp.rgamma(mp.mpf(a) - mp.mpf(n) / 4)
        factor *= -mp.mpf(w) / (n + 1)
    return total


def half_depth(y, profile):
    yy, cc = np.append(0.0, y), np.append(1.0, profile)
    return float(np.interp(0.5, cc[::-1], yy[::-1]))


def diffusivity_from_half(y_half, t):
    return (y_half / (2 * erfcinv(0.5)))**2 / t


times = {"C": 1.0e-4, "B": 2500.0, "A": 1.0e7}
scales = {"C": np.sqrt(Db * times["C"]),
          "B": np.sqrt(P) / (4 * D / times["B"])**0.25,
          "A": np.sqrt(Deff * times["A"])}
spans = {"C": 8, "B": 14, "A": 8}
expected_exponent = {"C": 0.5, "B": 0.25, "A": 0.5}

print(f"delta = {delta} nm, d = {d:.0f} nm, s = {s:.0f}")
print(f"D = {D:.0f} nm^2/s, Db = {Db:.1e} nm^2/s")
print(f"s*delta*Db = {P:.3e} nm^3/s, Deff = {Deff:.2f} nm^2/s")

runs, edge_error = {}, {}
for name, t in times.items():
    scale, depth = scales[name], spans[name] * scales[name]
    y, capacity, early, late = solve(t, depth)
    runs[name] = (y, capacity, early, late)
    reference = exact_edge(y, t, depth)
    edge_error[name] = np.max(np.abs(late[0] - reference))
    assert edge_error[name] < 3e-3
    section = capacity @ late
    weights = np.full(y.size, y[0])
    weights[-1] /= 2
    k = (np.arange(4) + 0.5) * np.pi / depth
    numeric_modes = np.sin(np.outer(k, y)) @ (weights * section)
    exact_modes = invert(lambda p: transform(k, p), t)[1]
    mode_error = np.max(np.abs(numeric_modes / exact_modes - 1))
    assert mode_error < 5e-3
    y_late, y_early = half_depth(y, late[0]), half_depth(y, early[0])
    exponent = np.log(y_late / y_early) / np.log(4)
    assert abs(exponent - expected_exponent[name]) < 0.03
    at = int(np.argmin(np.abs(y - scale)))
    share = 1 - s * h * late[0, at] / section[at]
    length = np.sqrt(D * t)
    print(f"Regime {name}: t = {t:.2e} s, sqrt(D t) = {length:.4g} nm")
    print(f"  s*delta/(2 sqrt(Dt)) = {s*delta/(2*length):.3g}, "
          f"d/sqrt(Dt) = {d/length:.3g} (no unit)")
    print(f"  depth scale = {scale:.5g} nm, half depth = {y_late:.5g} nm")
    print(f"  depth exponent from t/4 to t = {exponent:.4f}")
    print(f"  grain share of inventory at depth scale = {share:.4f}")
    values = np.interp(np.array([0.5, 1, 2]) * scale, y, late[0])
    print("  boundary c/s at 0.5, 1, 2 scales = "
          + ", ".join(f"{v:.4f}" for v in values))
    print(f"  max profile error = {edge_error[name]:.1e}, "
          f"max relative mode error = {mode_error:.1e}")

# Refinement in both space directions and in time.
tB, scaleB = times["B"], scales["B"]
yc, _, _, coarse = solve(tB, 14 * scaleB, nx=24, ny=84, nt=8)
coarse_error = np.max(np.abs(coarse[0] - exact_edge(yc, tB, 14 * scaleB)))
refinement = coarse_error / edge_error["B"]
assert refinement > 2
print(f"B error ratio, coarse/fine = {refinement:.2f}")

# Replacing the finite-width slab by a line.
tC = times["C"]
k = (np.arange(8) + 0.5) * np.pi / (8 * scales["C"])
line = invert(lambda p: transform(k, p), tC)[0]
wide = invert(lambda p: transform(k, p, True), tC)[0]
collapse_error = np.max(np.abs(line / wide - 1))
assert collapse_error < 1e-3
print(f"Line-collapse relative error at C time = {collapse_error:.1e}")

# Regime C: recover Db, then misuse the same recipe in regime B.
y, _, _, late = runs["C"]
C_deviation = np.max(np.abs(late[0] - erfc(y / (2 * scales["C"]))))
Db_C = diffusivity_from_half(half_depth(y, late[0]), tC)
assert C_deviation < 0.02 and abs(Db_C / Db - 1) < 0.04
yB, capB, _, lateB = runs["B"]
Db_wrong = diffusivity_from_half(half_depth(yB, lateB[0]), tB)
assert Db_wrong < 0.1 * Db
print(f"C: max deviation from erfc = {C_deviation:.4f}")
print(f"C: recovered Db = {Db_C:.4e} nm^2/s "
      f"= {Db_C*constants.nano**2:.4e} m^2/s")
print(f"C recipe misused at B time: Db = {Db_wrong:.3e} nm^2/s")

# Regime B: similarity function, its limits, and recovery of s*delta*Db.
w = np.linspace(2, 10, 17)
F = np.array([float(series(x, 1.5)) for x in w])
minus_dF = np.array([float(series(x, 1.25)) for x in w])
contour_F = invert(lambda p: p**-1.5 * np.exp(-5 * p**0.25), 1.0)
F5 = float(series(5, 1.5))
assert abs(contour_F / F5 - 1) < 1e-6
spread = {}
for label, power in (("1", 1.0), ("6/5", 1.2), ("4/3", 4 / 3)):
    local = minus_dF / F / (power * w**(power - 1))
    spread[label] = (local.max() - local.min()) / local.mean()
    if label == "6/5":
        slope_min, slope_max = local.min(), local.max()
assert spread["6/5"] < 0.10
assert spread["6/5"] < min(spread["1"], spread["4/3"])


def tail_ratio(x, terms):
    v = (mp.mpf(x) / 4)**(mp.mpf(4) / 3)
    tail = mp.sqrt(2 / (3 * mp.pi)) * mp.exp(-3 * v) / v
    return float(series(x, 1.5, terms) / tail)


tail10, tail40 = tail_ratio(10, 300), tail_ratio(40, 800)
assert abs(tail40 - 1) < 0.05 and abs(tail40 - 1) < abs(tail10 - 1)
grain_inventory = capB[1:] @ lateB[1:]
inventory5 = np.interp(5 * scaleB, yB, grain_inventory)
predicted5 = np.sqrt(D * tB) * F5
assert abs(inventory5 / predicted5 - 1) < 0.06
log_section = np.interp(w * scaleB, yB, np.log(capB @ lateB))
slope_F = -np.polyfit(w**1.2, np.log(F), 1)[0]
slope_y = -np.polyfit((w * scaleB)**1.2, log_section, 1)[0]
P_B = 2 * np.sqrt(D / tB) * (slope_F / slope_y)**(5 / 3)
assert abs(P_B / P - 1) < 0.05
print(f"B: local 6/5 slope for w=2..10: {slope_min:.4f} to {slope_max:.4f}")
print("B: relative slope spread, powers 1, 6/5, 4/3 = "
      + ", ".join(f"{v:.3f}" for v in spread.values()))
print(f"B: F/asymptote at w=10, 40 = {tail10:.4f}, {tail40:.4f}")
print(f"B: grain inventory at w=5 = {inventory5:.4f} nm, "
      f"limit formula = {predicted5:.4f} nm")
print(f"B: fitted slope of -ln F = {slope_F:.4f}, "
      f"prefactor 2*slope^(5/3) = {2*slope_F**(5/3):.4f}")
print(f"B: section slope = {slope_y:.5e} nm^(-6/5)")
print(f"B: recovered s*delta*Db = {P_B:.4e} nm^3/s "
      f"= {P_B*constants.nano**3:.4e} m^3/s")

# Regime A: compare the capacity-normalized section mean with one diffuser.
y, capacity, _, late = runs["A"]
mean = capacity @ late / capacity.sum()
A_deviation = np.max(np.abs(mean - erfc(y / (2 * scales["A"]))))
Deff_A = diffusivity_from_half(half_depth(y, mean), times["A"])
assert A_deviation < 0.02 and abs(Deff_A / Deff - 1) < 0.03
print(f"A: max deviation from erfc = {A_deviation:.4f}")
print(f"A: recovered Deff = {Deff_A:.2f} nm^2/s "
      f"= {Deff_A*constants.nano**2:.4e} m^2/s")
print("tests ok")
```

Printed output:

```
delta = 0.5 nm, d = 1000 nm, s = 2
D = 1 nm^2/s, Db = 1.0e+06 nm^2/s
s*delta*Db = 1.000e+06 nm^3/s, Deff = 1000.00 nm^2/s
Regime C: t = 1.00e-04 s, sqrt(D t) = 0.01 nm
  s*delta/(2 sqrt(Dt)) = 50, d/sqrt(Dt) = 1e+05 (no unit)
  depth scale = 10 nm, half depth = 9.436 nm
  depth exponent from t/4 to t = 0.4961
  grain share of inventory at depth scale = 0.0163
  boundary c/s at 0.5, 1, 2 scales = 0.7202, 0.4748, 0.1542
  max profile error = 5.6e-05, max relative mode error = 4.7e-04
Regime B: t = 2.50e+03 s, sqrt(D t) = 50 nm
  s*delta/(2 sqrt(Dt)) = 0.01, d/sqrt(Dt) = 20 (no unit)
  depth scale = 5000 nm, half depth = 4046.2 nm
  depth exponent from t/4 to t = 0.2516
  grain share of inventory at depth scale = 0.9898
  boundary c/s at 0.5, 1, 2 scales = 0.6563, 0.4206, 0.1618
  max profile error = 1.8e-04, max relative mode error = 8.0e-04
Regime A: t = 1.00e+07 s, sqrt(D t) = 3162 nm
  s*delta/(2 sqrt(Dt)) = 0.000158, d/sqrt(Dt) = 0.316 (no unit)
  depth scale = 1e+05 nm, half depth = 95287 nm
  depth exponent from t/4 to t = 0.5024
  grain share of inventory at depth scale = 0.9990
  boundary c/s at 0.5, 1, 2 scales = 0.7232, 0.4791, 0.1582
  max profile error = 2.8e-05, max relative mode error = 4.0e-04
B error ratio, coarse/fine = 4.00
Line-collapse relative error at C time = 4.6e-06
C: max deviation from erfc = 0.0047
C: recovered Db = 9.7858e+05 nm^2/s = 9.7858e-13 m^2/s
C recipe misused at B time: Db = 7.197e+03 nm^2/s
B: local 6/5 slope for w=2..10: 0.7616 to 0.8017
B: relative slope spread, powers 1, 6/5, 4/3 = 0.279, 0.052, 0.265
B: F/asymptote at w=10, 40 = 0.8212, 0.9648
B: grain inventory at w=5 = 0.1912 nm, limit formula = 0.1993 nm
B: fitted slope of -ln F = 0.7656, prefactor 2*slope^(5/3) = 1.2815
B: section slope = 2.81855e-05 nm^(-6/5)
B: recovered s*delta*Db = 9.8185e+05 nm^3/s = 9.8185e-22 m^3/s
A: max deviation from erfc = 0.0023
A: recovered Deff = 989.59 nm^2/s = 9.8959e-16 m^2/s
tests ok
```
